# Superlattice Landau levels in a magnetic field parallel to the layers: verification in Python

```python
"""
Result under test: electrons of a tight-binding superlattice (period d along z,
miniband (D/2)(1-cos k_z d), in-plane mass m) in a field B parallel to the layers
obey the Mathieu equation in quasi-momentum kappa = k_z d
    -W phi'' + (D/2)(1 - cos kappa) phi = E phi,
    phi(kappa + 2 pi) = exp(2 pi i u) phi(kappa),
W = hbar^2 d^2/(2 m l^4), l^2 = hbar/(e B), u = k_y l^2/d, q = D/W.
Levels far below E = D are flat in u (Landau levels); levels far above disperse.
E is measured from the miniband bottom; r = 0, 1, 2, ... numbers the levels.
"""
import numpy as np
from math import factorial, pi, sqrt, exp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, eigh_tridiagonal, toeplitz
from scipy.special import mathieu_a, mathieu_b


def lattice(q, u, nmax=20, vectors=False):
    """Layer-by-layer Hamiltonian in units of W."""
    n = np.arange(-nmax, nmax + 1)
    diagonal = (n - u) ** 2 + q / 2
    hop = -q / 4 * np.ones(2 * nmax)
    return eigh_tridiagonal(diagonal, hop, eigvals_only=not vectors)


def width(q, r):
    return abs(lattice(q, 0.0)[r] - lattice(q, 0.5)[r])


def width_formula(q, r):
    return (8 * sqrt(2 / pi) * 16**r * q ** (r / 2 + 0.75)
            * exp(-4 * sqrt(q)) / factorial(r))


# ---------- general tests, energies in units of W ----------
# Lattice eigenvalues against Mathieu characteristic values
for q in (3.0, 13.0):
    periodic = [mathieu_a(0, q)]
    antiperiodic = []
    for j in (2, 4, 6):
        periodic += [mathieu_b(j, q), mathieu_a(j, q)]
        antiperiodic += [mathieu_b(j - 1, q), mathieu_a(j - 1, q)]
    for u, values in ((0.0, periodic), (0.5, antiperiodic)):
        expected = q / 2 + np.sort(np.array(values, float)) / 4
        assert np.allclose(lattice(q, u)[:len(values)], expected, atol=1e-7)

# General u: integrate the differential equation over one period
q, u = 13.0, 0.3
for energy in lattice(q, u)[3:8]:
    def slope(x, y):
        f = q / 2 * (1 - np.cos(x)) - energy
        return [y[1], f * y[0], y[3], f * y[2]]
    end = solve_ivp(slope, (0, 2 * pi), [1, 0, 0, 1], method="DOP853",
                    rtol=1e-11, atol=1e-12).y[:, -1]
    assert abs((end[0] + end[3]) / 2 - np.cos(2 * pi * u)) < 1e-5

# Number of levels below the miniband top
for q in (100.0, 400.0):
    count = np.sum(lattice(q, 0.25, 60) < q)
    assert abs(count - 4 * sqrt(q) / pi) < 1

# Ladder with its anharmonic term: the remainder must fall as 1/sqrt(q)
for r in range(4):
    rest = []
    for q in (400.0, 1600.0):
        ladder = sqrt(q) * (r + 0.5) - (2 * r * r + 2 * r + 1) / 16
        rest.append(lattice(q, 0.0, 60)[r] - ladder)
    assert abs(rest[0]) < 0.1 and 0.4 < rest[1] / rest[0] < 0.6

# Tunnelling width: ratio to the formula, extrapolated in 1/sqrt(q), must be 1
for r, (q1, q2) in {0: (16., 36.), 1: (25., 49.), 2: (36., 64.)}.items():
    ratio1 = width(q1, r) / width_formula(q1, r)
    ratio2 = width(q2, r) / width_formula(q2, r)
    s1, s2 = sqrt(q1), sqrt(q2)
    assert abs(ratio2 - 1) < abs(ratio1 - 1)
    assert abs((s2 * ratio2 - s1 * ratio1) / (s2 - s1) - 1) < 0.1

# Gaps between high levels, and the dispersion away from the gaps
for r in (3, 4, 5):
    levels = lattice(1.0, 0.5 * (r % 2))
    formula = 2 * 0.25**r / factorial(r - 1) ** 2
    assert abs((levels[r] - levels[r - 1]) / formula - 1) < 0.05
q, u, p = 2.0, 0.3, 4.3
correction = q * q / (8 * (4 * p * p - 1))
levels = lattice(q, u)
nearest = levels[np.argmin(abs(levels - q / 2 - p * p))]
assert abs(nearest - q / 2 - p * p - correction) < 0.01 * correction

# ---------- example: GaAs/AlGaAs, rough typical parameters ----------
well, barrier, offset = 5.0, 3.0, 0.23       # nm, nm, eV
mass, barrier_mass = 0.067, 0.092            # free-electron masses
field = 6.0                                  # T
g_factor, band_gap, mobility = -0.44, 1.52, 1.0e4   # -, eV, cm2/Vs
period = well + barrier
kin = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm2
l2 = const.hbar / (const.e * field) * 1e18               # nm2
W = kin / mass * period**2 / l2**2                       # eV

nodes, cells = 160, 21
h = period / nodes
z_cell = (np.arange(nodes) + 0.5) * h - period / 2
in_well = abs(z_cell) < well / 2
v_cell = np.where(in_well, 0.0, offset)
cell_index = np.arange(cells) - cells // 2
z = (cell_index[:, None] * period + z_cell[None, :]).ravel()


def bloch(phase, m_bar):
    """Two lowest minibands of the square-well superlattice without field."""
    m = np.where(in_well, mass, m_bar)
    link = kin / h**2 * 2 / (m + np.roll(m, -1))
    H = np.diag(v_cell + link + np.roll(link, 1)).astype(complex)
    i = np.arange(nodes - 1)
    H[i, i + 1] = H[i + 1, i] = -link[:-1]
    H[-1, 0] = -link[-1] * np.exp(1j * phase)
    H[0, -1] = -link[-1] * np.exp(-1j * phase)
    energies, states = eigh(H, subset_by_index=[0, 1])
    return energies, states[:, 0]


def continuum(u, m_bar, number=8):
    """Full solution in the field: all minibands, true potential."""
    m = np.tile(np.where(in_well, mass, m_bar), cells)
    link = kin / h**2 * 2 / (m[1:] + m[:-1])
    ends = kin / h**2 / m[0]
    diagonal = (np.tile(v_cell, cells) + np.append(link, ends)
                + np.insert(link, 0, ends)
                + kin / m * ((z - u * period) / l2) ** 2)
    return eigh_tridiagonal(diagonal, -link, eigvals_only=True,
                            select="i", select_range=(0, number - 1))


low, top = bloch(0.0, mass)[0], bloch(pi, mass)[0]
bottom, D = low[0], top[0] - low[0]
second_gap = min(low[1], top[1]) - top[0]
q = D / W
hw = sqrt(W * D)
m_z = 4 * kin / (D * period**2)
hw_mass = const.hbar * field / (const.m_e * sqrt(mass * m_z))   # eV
at0, at_half = W * lattice(q, 0.0)[:9], W * lattice(q, 0.5)[:9]
widths = abs(at0 - at_half)
gaps = [(at_half if r % 2 == 0 else at0)[r + 1]
        - (at_half if r % 2 == 0 else at0)[r] for r in range(8)]
assert abs(at0[1] - at0[0] + W / 4 - hw_mass) < 0.03 * hw_mass
assert all(widths[r] < 0.05 * gaps[r] for r in range(3))
assert all(widths[r] > 5 * gaps[r] for r in (6, 7))

# Full continuum solution, energies from the miniband bottom
full0 = continuum(0.0, mass) - bottom
full_half = continuum(0.5, mass) - bottom
full_widths = abs(full0 - full_half)
assert full_widths[0] < 1e-3 * hw and full_widths[6] > W

# Wannier functions of the lowest miniband, and the one-band model built on them
wannier = np.zeros(z.size, complex)
band, phases = [], 2 * pi * cell_index / cells
for phase in phases:
    energies, state = bloch(phase, mass)
    centre = state[nodes // 2 - 1] + state[nodes // 2]
    state = state * np.conj(centre) / abs(centre)
    wannier += np.kron(np.exp(1j * phase * cell_index), state) / cells
    band.append(energies[0])
assert np.max(abs(wannier.imag)) < 1e-8
wannier = wannier.real
band = np.array(band)
hops, spread = [], []
for s in range(6):
    shifted = np.roll(wannier, s * nodes)
    hops.append(np.mean(band * np.cos(s * phases)))
    spread.append(np.sum(wannier * shifted * (z - s * period / 2) ** 2))
    assert abs(np.sum(wannier * shifted) - (s == 0)) < 1e-8
    assert abs(np.sum(wannier * shifted * (z - s * period / 2))) < 1e-5


def one_band(u):
    n = np.arange(-15, 16)
    column = np.zeros(n.size)
    column[:6] = np.array(hops) + W / period**2 * np.array(spread)
    return np.linalg.eigvalsh(toeplitz(column)
                              + np.diag(W * (n - u) ** 2)) - bottom


full = np.concatenate([full0[:6], full_half[:6]])
simple = np.concatenate([at0[:6], at_half[:6]])
projected = np.concatenate([one_band(0.0)[:6], one_band(0.5)[:6]])
error_simple = np.max(abs(simple - full))
error_projected = np.max(abs(projected - full))
assert np.all(projected > full - 1e-5)       # Rayleigh-Ritz bound
assert error_simple < 0.1 * D
assert error_projected < 0.5 * error_simple

# Group velocity: mean layer position against the slope of the level
speed_unit = W * const.e * l2 * 1e-9 / (const.hbar * period)   # m/s
n = np.arange(-20, 21)
fastest = {}
for r in (0, 2, 6):
    speeds = []
    for u in np.linspace(0.02, 0.48, 47):
        c = lattice(q, u, vectors=True)[1][:, r]
        mean = 2 * np.sum((u - n) * c**2)
        step = 1e-4
        slope_u = (lattice(q, u + step)[r] - lattice(q, u - step)[r]) / (2 * step)
        assert abs(mean - slope_u) < 1e-4 * max(1, abs(mean))
        speeds.append(abs(mean) * speed_unit)
    fastest[r] = max(speeds)

# Sizes of neglected effects
low_b, top_b = bloch(0.0, barrier_mass)[0], bloch(pi, barrier_mass)[0]
heavy = continuum(0.0, barrier_mass)
kane = 2 * (bottom + D / 2) * (1 - mass) ** 2 / band_gap
zeeman = abs(g_factor) * const.value("Bohr magneton in eV/T") * field
collision = const.hbar / (mass * const.m_e * mobility * 1e-4)   # eV
kT = const.k / const.e

print(f"well, barrier, period: {well:.1f}, {barrier:.1f}, {period:.1f} nm")
print(f"barrier height: {offset:.2f} eV; in-plane mass: {mass:.3f} m_e")
print(f"field: {field:.1f} T; magnetic length: {sqrt(l2):.3f} nm")
print(f"period of the levels in k_y: {period / l2:.4f} 1/nm")
print(f"miniband bottom above well floor: {1e3 * bottom:.2f} meV")
print(f"miniband width D: {1e3 * D:.2f} meV")
print(f"diamagnetic energy W: {1e3 * W:.3f} meV")
print(f"Mathieu parameter q = D/W: {q:.3f}")
print(f"bottom mass m_z of a cosine miniband of width D: {m_z:.4f} m_e")
print(f"Landau quantum sqrt(W D): {1e3 * hw:.3f} meV")
print(f"same from hbar e B/sqrt(m m_z): {1e3 * hw_mass:.3f} meV")
print(f"semiclassical number of levels in miniband: {4 * sqrt(q) / pi:.2f}")
print("Mathieu levels (meV): r, E(u=0), E(u=1/2), width, gap above")
for r in range(8):
    print(f"  {r}  {1e3 * at0[r]:.3f}  {1e3 * at_half[r]:.3f}"
          f"  {1e3 * widths[r]:.3g}  {1e3 * gaps[r]:.3g}")
print("full continuum (meV): r, E(u=0), E(u=1/2), width")
for r in range(8):
    print(f"  {r}  {1e3 * full0[r]:.3f}  {1e3 * full_half[r]:.3f}"
          f"  {1e3 * full_widths[r]:.3g}")
for r in range(3):
    ladder = hw * (r + 0.5) - W * (2 * r * r + 2 * r + 1) / 16
    print(f"r={r}: ladder formula {1e3 * ladder:.3f} meV, "
          f"width formula {1e3 * W * width_formula(q, r):.3g} meV")
for r in fastest:
    print(f"largest |v_y| in Mathieu level {r}: {fastest[r]:.3g} m/s")
print(f"largest error of Mathieu levels, r<6: {1e3 * error_simple:.3f} meV")
print(f"same for full one-band model: {1e3 * error_projected:.3f} meV")
print(f"second- to first-neighbour hopping ratio: {hops[2] / hops[1]:.4f}")
print(f"diamagnetic shift of one layer: {1e3 * W * spread[0] / period**2:.3f} meV")
print(f"gap to second miniband: {1e3 * second_gap:.1f} meV")
print(f"D with barrier mass {barrier_mass:.3f} m_e: "
      f"{1e3 * (top_b[0] - low_b[0]):.2f} meV")
print(f"full spacing E1-E0, equal masses: {1e3 * (full0[1] - full0[0]):.3f} meV")
print(f"full spacing E1-E0, barrier mass: {1e3 * (heavy[1] - heavy[0]):.3f} meV")
print(f"nonparabolic mass increase, well material only (gap {band_gap:.2f} eV): {100 * kane:.1f} %")
print(f"Zeeman splitting (bulk GaAs g = {g_factor:.2f}): {1e3 * zeeman:.3f} meV")
print(f"hbar/tau at mobility {mobility:.0f} cm2/Vs: {1e3 * collision:.2f} meV")
print(f"kT at 4.2 K and 300 K: {4200 * kT:.3f}, {300000 * kT:.2f} meV")
print(f"field at which q = 1: {field * sqrt(q):.2f} T")
print("verified")
```

It prints:

```
well, barrier, period: 5.0, 3.0, 8.0 nm
barrier height: 0.23 eV; in-plane mass: 0.067 m_e
field: 6.0 T; magnetic length: 10.474 nm
period of the levels in k_y: 0.0729 1/nm
miniband bottom above well floor: 62.81 meV
miniband width D: 40.77 meV
diamagnetic energy W: 3.024 meV
Mathieu parameter q = D/W: 13.482
bottom mass m_z of a cosine miniband of width D: 0.0584 m_e
Landau quantum sqrt(W D): 11.104 meV
same from hbar e B/sqrt(m m_z): 11.104 meV
semiclassical number of levels in miniband: 4.68
Mathieu levels (meV): r, E(u=0), E(u=1/2), width, gap above
  0  5.356  5.356  5.33e-05  10.3
  1  15.641  15.638  0.00256  9.32
  2  24.964  25.016  0.0519  7.89
  3  33.446  32.909  0.537  5.27
  4  38.713  41.295  2.58  2.16
  5  49.476  43.457  6.02  0.436
  6  49.912  58.883  8.97  0.0477
  7  69.878  58.930  10.9  0.00352
full continuum (meV): r, E(u=0), E(u=1/2), width
  0  4.560  4.560  9.38e-05
  1  13.518  13.515  0.00306
  2  22.134  22.180  0.0454
  3  30.503  30.115  0.388
  4  36.767  38.659  1.89
  5  47.178  42.173  5
  6  48.392  56.721  8.33
  7  67.704  56.999  10.7
r=0: ladder formula 5.363 meV, width formula 5.68e-05 meV
r=1: ladder formula 15.711 meV, width formula 0.00334 meV
r=2: ladder formula 25.303 meV, width formula 0.098 meV
largest |v_y| in Mathieu level 0: 3.49 m/s
largest |v_y| in Mathieu level 2: 3.4e+03 m/s
largest |v_y| in Mathieu level 6: 4.18e+05 m/s
largest error of Mathieu levels, r<6: 2.943 meV
same for full one-band model: 0.077 meV
second- to first-neighbour hopping ratio: -0.1054
diamagnetic shift of one layer: 0.174 meV
gap to second miniband: 123.9 meV
D with barrier mass 0.092 m_e: 28.65 meV
full spacing E1-E0, equal masses: 8.959 meV
full spacing E1-E0, barrier mass: 7.542 meV
nonparabolic mass increase, well material only (gap 1.52 eV): 9.5 %
Zeeman splitting (bulk GaAs g = -0.44): 0.153 meV
hbar/tau at mobility 10000 cm2/Vs: 1.73 meV
kT at 4.2 K and 300 K: 0.362, 25.85 meV
field at which q = 1: 22.03 T
verified
```
